# Sharing the lattice misfit in a released, flat Si/SiGe/Si membrane

## The problem

A silicon film 8 nm thick lies on an oxide. On it are grown 12 nm of Si$_{0.8}$Ge$_{0.2}$ and a further 8 nm of silicon, all with (001) surfaces. The oxide is then etched away, and the three layers come free as one membrane. It stays flat, and no dislocations form, so the lattice planes run unbroken across both interfaces.

Relaxed SiGe has a larger lattice constant than silicon. In the membrane both materials must adopt a common in-plane lattice constant, so at least one of them is strained.

1. How is the misfit divided between silicon and SiGe?
2. What stresses result?
3. Does zero net force also explain why the membrane is flat?

The following data are rough typical values near 300 K. The relaxed lattice constants are $a_s=0.5431$ nm for silicon and 0.5658 nm for germanium. For the alloy with Ge fraction $x$,

$$a_g=(1-x)(0.5431)+x(0.5658)-0.0027\,x(1-x)\quad\text{(nm)}.$$

The elastic constants $C_{11}$ and $C_{12}$ are 166 and 64 GPa for silicon, 129 and 48 GPa for germanium. They are interpolated linearly, which gives 158.6 and 60.8 GPa for the alloy.

Tensile strain and stress are positive. Each strain is measured from the relaxed lattice of its own layer. The subscript $s$ denotes silicon and $g$ denotes SiGe. The two silicon layers have total thickness $T=16$ nm, the SiGe layer has thickness $t_g=12$ nm, and $H=T+t_g=28$ nm. Thicknesses are those of the relaxed layers.

## A first estimate by scaling

For $x=0.20$ the alloy lattice constant is

$$a_g=0.43448+0.11316-0.000432=0.547208\ \text{nm},$$

so the misfit is

$$f=\frac{a_g-a_s}{a_s}=\frac{0.547208-0.5431}{0.5431}=0.756\,\%.$$

The layers act like springs of different natural length, clamped side by side to a common length. Suppose for now that both materials have the same stiffness. A layer's resistance to stretching is then proportional to its thickness. Balanced forces require

$$T\varepsilon_s+t_g\varepsilon_g\approx0 .$$

To first order in the misfit, the common length requires $\varepsilon_s-\varepsilon_g\approx f$. Substituting $\varepsilon_g\approx\varepsilon_s-f$ into the force condition gives $(T+t_g)\varepsilon_s\approx t_gf$, hence

$$\varepsilon_s\approx\frac{t_g}{H}f=\frac{12}{28}(0.756\,\%)=0.324\,\%,$$

$$\varepsilon_g\approx-\frac{T}{H}f=-\frac{16}{28}(0.756\,\%)=-0.432\,\%.$$

Silicon is stretched and SiGe is compressed. The thinner material takes the larger strain, because its force must match that of the thicker one. With a stiffness of order 180 GPa, the silicon stress should be near 0.6 GPa.

## The exact solution within linear elasticity

### One lattice constant for all layers

Let $a$ be the common in-plane lattice constant. The definition of strain gives

$$\varepsilon_s=\frac{a-a_s}{a_s},\qquad \varepsilon_g=\frac{a-a_g}{a_g}. \tag{1}$$

The same strain applies along both in-plane cube axes, because the crystal and the misfit have fourfold symmetry about the film normal. The two silicon layers have the same strain, since both have the lattice constant $a$.

### From strain to stress

Far from the edges the stress does not vary along the film. Equilibrium in the normal direction then reduces to $d\sigma_{zz}/dz=0$. The outer faces carry no load, so $\sigma_{zz}=0$ throughout the thickness. For a cubic crystal with in-plane strain $\varepsilon$ and normal strain $\varepsilon_z$,

$$0=\sigma_{zz}=C_{11}\varepsilon_z+2C_{12}\varepsilon
\quad\Rightarrow\quad
\varepsilon_z=-\frac{2C_{12}}{C_{11}}\varepsilon .$$

The in-plane stress has one term from the strain along its own axis, one from the other in-plane axis and one from the normal:

$$\sigma=C_{11}\varepsilon+C_{12}\varepsilon+C_{12}\varepsilon_z
=\left(C_{11}+C_{12}-\frac{2C_{12}^2}{C_{11}}\right)\varepsilon
\equiv M\varepsilon. \tag{2}$$

The biaxial modulus $M$ is the stiffness needed here. For the two materials,

$$M_s=166+64-\frac{2(64)^2}{166}=180.7\ \text{GPa},$$

$$M_g=158.6+60.8-\frac{2(60.8)^2}{158.6}=172.8\ \text{GPa}.$$

### Zero net force

Cut the membrane in two with an imaginary plane normal to the film. Each half is at rest and has no external load, so the total force across the cut is zero. The force in each layer need not vanish.

Let the cut be $N$ unit cells wide. A layer with relaxed lattice constant $a_i$ has relaxed width $Na_i$. Linear elasticity leaves open whether stress is referred to the relaxed or the deformed cross-section. The choice made here is the relaxed one. Other choices alter the result by a relative amount of order $f$, which lies beyond the accuracy of a linear stress-strain law. The condition is

$$N\left(a_sT M_s\varepsilon_s+a_gt_gM_g\varepsilon_g\right)=0. \tag{3}$$

Energy leads to the same condition. The elastic energy density of a layer is $\tfrac12(\sigma\varepsilon+\sigma\varepsilon)=M\varepsilon^2$, since two in-plane directions contribute and the normal stress does no work. For a square of $N\times N$ cells,

$$U=N^2\left(a_s^2TM_s\varepsilon_s^2+a_g^2t_gM_g\varepsilon_g^2\right).$$

Because $d\varepsilon_i/da=1/a_i$,

$$\frac{dU}{da}=2N^2\left(a_sTM_s\varepsilon_s+a_gt_gM_g\varepsilon_g\right),$$

which vanishes when (3) holds. The second derivative, $2N^2(TM_s+t_gM_g)$, is positive, so the balanced state is a minimum.

### Solving for the strains

By (1), $a_i\varepsilon_i=a-a_i$. Equation (3) becomes

$$M_sT(a-a_s)+M_gt_g(a-a_g)=0.$$

Collecting the terms in $a$ gives

$$a=\frac{M_sT\,a_s+M_gt_g\,a_g}{M_sT+M_gt_g}. \tag{4}$$

The common lattice constant is the mean of the two relaxed ones, weighted by stiffness times thickness. Define the total stiffness and the SiGe fraction of it,

$$K=M_sT+M_gt_g,\qquad S=\frac{M_gt_g}{K}.$$

Subtracting $a_s$ from (4) cancels the term in $M_sTa_s$:

$$a-a_s=\frac{M_gt_g(a_g-a_s)}{K}=S(a_g-a_s).$$

Division by $a_s$ gives the silicon strain,

$$\boxed{\varepsilon_s=Sf.} \tag{5}$$

In the same way $a-a_g=-(1-S)(a_g-a_s)$. Here the divisor is $a_g=a_s(1+f)$, so

$$\boxed{\varepsilon_g=-\frac{(1-S)f}{1+f}.} \tag{6}$$

The difference of the strains is

$$\varepsilon_s-\varepsilon_g=\frac{Sf(1+f)+(1-S)f}{1+f}=f\,\frac{1+Sf}{1+f}.$$

To first order this is $f$. In that sense the misfit is shared: silicon takes the fraction $S$ as tension, and SiGe takes $1-S$ as compression. Silicon's share is set by the stiffness of the SiGe, because that is what pulls on it.

### The numbers

The stiffnesses are

$$M_sT=(180.7)(16)\approx2890\ \text{N/m},\qquad M_gt_g=(172.8)(12)\approx2073\ \text{N/m},$$

where 1 GPa nm equals 1 N/m. Thus $K=4963$ N/m and

$$S=\frac{2073}{4963}=0.4177.$$

Equations (5) and (6) give

$$\varepsilon_s=(0.4177)(0.7564\,\%)=0.316\,\%,$$

$$\varepsilon_g=-\frac{(0.5823)(0.7564\,\%)}{1.00756}=-0.437\,\%.$$

The common lattice constant is 0.5448 nm. The stresses are

$$\sigma_s=(180.7)(0.00316)=0.571\ \text{GPa},\qquad
\sigma_g=(172.8)(-0.00437)=-0.755\ \text{GPa}.$$

The silicon layers together pull with $(0.5708)(16)=9.13$ N/m. The SiGe pushes with $(0.755)(12)=9.06$ N/m of its own relaxed width. For the same number of cells that width is larger by the factor $1+f$, which brings the push to 9.13 N/m as well.

Along the normal, silicon contracts by 0.244 % and SiGe expands by 0.335 %. Both layers are therefore tetragonally distorted, in opposite senses.

### What the release changes

Assume that the silicon was unstrained while it was attached. Then $a=a_s$, and the SiGe carried the whole misfit:

$$\varepsilon_g^{(0)}=\frac{a_s-a_g}{a_g}=-\frac{f}{1+f}=-0.751\,\%.$$

Per unit relaxed silicon width, the SiGe pushed outward with $M_gt_gf=(2073)(0.007564)=15.7$ N/m. Removing the support leaves this force unopposed, and the whole stack expands until its stiffness $K$ balances it. The expansion is $15.7/4963=0.316\,\%$, which is equation (5) again.

The energy shows how much strain remains. Before release,

$$U_0=N^2a_g^2t_gM_g\frac{f^2}{(1+f)^2}=N^2a_s^2KSf^2.$$

After release, using $M_sT=K(1-S)$ and $M_gt_g=KS$,

$$U=N^2a_s^2Kf^2\left[(1-S)S^2+S(1-S)^2\right]=N^2a_s^2Kf^2S(1-S).$$

Hence $U/U_0=1-S$. In this model the release frees 42 % of the elastic energy and leaves 58 % stored in the layers.

### Thin and thick SiGe

If $t_g\ll T$, then $S\to0$. The SiGe is too weak to stretch the silicon and stays compressed by $f/(1+f)$, as before release. If $t_g\gg T$, then $S\to1$. The SiGe relaxes and silicon takes the full misfit, here 0.756 %.

To first order the shares are equal when $M_gt_g=M_sT$. With the silicon thickness and composition held fixed, this needs $t_g=2890/172.8=16.7$ nm.

The second limit can be approached by thinning the silicon. Thickening the SiGe instead is restricted, because the strain energy of the attached SiGe grows with its thickness until dislocations become favourable. A Matthews-Blakeslee estimate, with isotropic elasticity and a Poisson ratio of 0.28, treats the adjoining silicon as thick, although each layer here has only 8 nm. It gives a critical thickness of 13.4 nm for an uncapped SiGe layer and 31.8 nm if a pair of misfit lines, one at each interface, has to form, as under a very thick cap. Under a cap of only 8 nm a single line at the lower interface costs less, and the limit is about 15 nm. The 12 nm layer lies below these values, but its margin is uncertain both before and after capping. The estimate contains the factor $\ln(h/b)+1$, where $h$ is the SiGe thickness and $b$ the length of the Burgers vector, and the added 1 represents the poorly known energy of the dislocation core. For the single line under the cap, $h$ in the logarithm is replaced by the depth of the line below the surface, $h+8$ nm. Without the added 1 the uncapped value would fall to 9.4 nm and the value under the 8 nm cap to 11.5 nm, both below 12 nm. A 16.7 nm layer would exceed the uncapped value during growth and the 15 nm limit after capping. Slow dislocation formation can let a layer survive beyond this equilibrium limit, but the estimate no longer supports the assumption of coherence there.

### Why the membrane is flat

Zero force fixes the average stress. It does not remove a bending moment. To see what does, let the in-plane strain relative to the silicon lattice vary through the thickness as $e_0+\kappa z$, where $z$ is measured from the mid-plane and $\kappa$ is an equal curvature in both directions. To first order the elastic strain is $e_0+\kappa z-m(z)$, with $m=f$ in SiGe and $m=0$ in silicon. The energy per area is

$$u=\int_{-H/2}^{H/2}M(z)\,[e_0+\kappa z-m(z)]^2\,dz.$$

Setting its derivatives with respect to $e_0$ and $\kappa$ to zero gives the force and moment conditions:

$$e_0\!\int\! M\,dz+\kappa\!\int\! Mz\,dz=\int\! Mm\,dz,$$

$$e_0\!\int\! Mz\,dz+\kappa\!\int\! Mz^2\,dz=\int\! Mmz\,dz.$$

In a symmetric membrane $M$ and $m$ are even in $z$, so $\int Mz\,dz$ and $\int Mmz\,dz$ vanish. The second condition leaves $\kappa\int Mz^2dz=0$. The integral is positive, hence $\kappa=0$. The first condition then returns $e_0=M_gt_gf/K=Sf$. Flatness thus follows from the mirror symmetry of the layers, provided that the two outer faces are also alike. If their surface stresses (forces per length acting within each surface) differed by 1 N/m, this membrane would bend to a radius of about 23.5 µm even with equal silicon layers.

Now let one silicon layer be 7 nm thick instead of 8 nm. The total is 27 nm, and the centre of the SiGe lies 0.5 nm from the mid-plane, towards the thinner silicon layer. With equal moduli, $\int Mz\,dz=0$ and $\int Mz^2dz=MH^3/12$, so

$$\kappa\approx\frac{12\,t_gf\,(0.5\ \text{nm})}{H^3}
=\frac{12(12)(0.007564)(0.5)}{27^3}\ \text{nm}^{-1}=2.8\times10^{-5}\ \text{nm}^{-1},$$

a radius of about 36 µm. Minimizing $u$ numerically with the two actual moduli gives 36.9 µm. The silicon strain is then 0.291 % at the outer face of the thicker layer and 0.365 % at that of the thinner one. The net force is still zero, yet the strain is no longer uniform.

This calculation holds for small pieces. Curvature in both directions also stretches the film in its plane, which $u$ leaves out. The stretching is negligible only while the rise of the cap is small compared with the film thickness. A cap of width $w$ and radius $R$ rises by about $w^2/(8R)$, which reaches the 27 nm thickness at $w\approx2.8$ µm, so the pieces must be well below this width.

### The free edges

At a free edge the in-plane stress normal to the edge must vanish in each layer separately, so the uniform solution fails there. Shear near the interfaces builds up the layer forces over some distance.

A finite-element solution of a 200 nm wide cross-section, with free edges along a cube axis, the same $C_{11}$ and $C_{12}$, and $C_{44}$ of 80 GPa for silicon and 67 GPa for germanium, shows how far this reaches. In the middle the silicon strain is 0.3159 %, against 0.3160 % from (5). The thickness-averaged silicon strain departs from the interior value by more than 5 % within about 18 nm of the edge, a distance smaller than the membrane thickness. A departure of more than 1 % reaches to about 37 nm, so the edge zone is of the order of the thickness. The sharing law therefore describes membranes much wider than they are thick.

## Comparison of the estimate with the solution

The estimate gave 0.324 % for silicon, which is 2.6 % above the solution. It used the thickness fraction $\phi=t_g/H=0.4286$ in place of $S=0.4177$. Write $M_g=(1-\delta)M_s$, with $\delta=1-172.8/180.7=0.044$. Then

$$S=\frac{(1-\delta)\phi}{1-\delta\phi}\approx\phi\left[1-(1-\phi)\delta\right]
=0.4286\,[1-(0.571)(0.044)]=0.418.$$

The SiGe is slightly softer than silicon and pulls on it slightly less than its thickness suggests. The factor $1-\phi$ reduces the effect: a modulus difference of 4.4 % changes the silicon strain by only 2.5 %.

For SiGe the estimate of $-0.432$ % is 1.1 % too small in magnitude. Two corrections partly cancel. The share $1-S$ exceeds $1-\phi$ by 1.9 %, while the divisor $1+f$ lowers the strain by 0.75 %.

These differences are smaller than some uncertainties in the model itself. The following changes are relative to $\varepsilon_s=0.316\,\%$, each taken alone:

- **Lattice constant of the alloy.** Without the bowing term the silicon strain would be 0.349 %, or 11 % higher. A small error in $a_g$ matters because $f$ is a small difference of two large numbers.
- **Surface stress.** A tensile stress $\tau$ on each face adds $2\tau$ to the force balance. To first order $2\tau+K\varepsilon_s-M_gt_gf=0$, so the strain shifts by $-2\tau/K$. For an assumed rough size of 1 N/m per face this is $-0.040$ percentage points, a reduction of 13 %.
- **Nonlinear elasticity.** Finite strain with rough third-order elastic constants gives 0.320 %, or 1.3 % higher.
- **Heating by 100 K.** With rough expansion coefficients of $2.6\times10^{-6}$ and $5.9\times10^{-6}$ K$^{-1}$ for Si and Ge, the strain rises by 0.003 percentage points, about 0.9 %.
- **Meaning of the SiGe thickness.** If 12 nm is the thickness as grown, the relaxed layer is slightly thinner and the strain is 0.315 %, or 0.3 % lower.

Strained-silicon nanomembranes are made in this way from silicon-on-insulator wafers. The force balance (3) leaves out the surface stress of a real membrane. Its surfaces may be reconstructed, terminated or oxidized, and the surface stress depends on that state in both size and sign. The 13 % shift is thus a scale for the uncertainty, not a correction to apply. Relative to $\varepsilon_s=M_gt_gf/K$ the shift is $-2\tau/(M_gt_gf)$, so the percentage shrinks with thicker SiGe or a larger misfit, but not with thicker silicon alone. Unequal silicon layers matter as well: in the bending case above, thinning one layer by 1 nm moves the strain at the outer faces by $-8$ % and $+15$ %. Both figures include a rise of about 4 % that comes from the smaller total silicon thickness, not from the bending.

With these limits in view, the answer for the ideal membrane is a silicon tension of about 0.32 % (0.57 GPa) and a SiGe compression of about 0.44 % (0.76 GPa). Silicon takes 42 % of the misfit and SiGe the remaining 58 %. The numerical output below lists the values to more digits.

## Computed values

```
Ge fraction: 0.20
Thickness of each Si layer: 8.0 nm
SiGe thickness: 12.0 nm
Si lattice constant: 0.5431 nm
Ge lattice constant: 0.5658 nm
Lattice bowing: 0.0027 nm
SiGe lattice constant: 0.54721 nm
Si C11, C12, C44: 166.0 64.0 80.0 GPa
Ge C11, C12, C44: 129.0 48.0 67.0 GPa
SiGe C11, C12, C44: 158.6 60.8 77.4 GPa
Biaxial modulus Si: 180.7 GPa
Biaxial modulus SiGe: 172.8 GPa
Misfit f: 0.7564 %
Stiffness M*T of both Si layers: 2890 N/m
Stiffness M*t of SiGe: 2073 N/m
Share S of misfit taken by Si: 0.4177
Share S if moduli were equal: 0.4286
Common in-plane lattice constant: 0.54482 nm
In-plane strain Si: 0.3160 %
In-plane strain SiGe: -0.4371 %
Strain difference Si minus SiGe: 0.7531 %
Normal strain Si: -0.2436 %
Normal strain SiGe: 0.3352 %
Stress Si: 0.571 GPa
Stress SiGe: -0.755 GPa
Force per width, both Si layers: 9.132 N/m
Force per same width, SiGe: -9.132 N/m
Si strain from energy minimization: 0.3160 %
Si strain from finite elements, interior: 0.3159 %
Edge zone (Si strain off by over 5 %): 18 nm
Si strain with linear lattice rule: 0.3492 %
Si C111, C112, C123: -825.0 -451.0 -64.0 GPa
Ge C111, C112, C123: -710.0 -389.0 -18.0 GPa
Si strain with third-order elasticity: 0.3201 %
Si strain if 12 nm is as-grown SiGe: 0.3149 %
Assumed surface stress per face: 1.0 N/m
Strain shift from surface stress: -0.0403 %
Thermal expansion Si, Ge: 2.6e-06, 5.9e-06 1/K
Heating considered: 100 K
Si strain shift from heating: 0.0028 %
Thinner Si layer in bending case: 7.0 nm
Bending radius in that case: 36.9 um
Si strain at face of thicker Si layer: 0.2913 %
Si strain at face of thinner Si layer: 0.3645 %
Poisson ratio in dislocation estimate: 0.28
Critical SiGe thickness, uncapped: 13.4 nm
Critical SiGe thickness, capped: 31.8 nm
```
